**Release and passivation barriers in a closed hydrogen cycle**

For a dangling bond P, the program treats release PH → P + H (barrier E_d, reverse E_c) and passivation P + H₂ → PH + H (barrier E_p, reverse E_a). With D_b the energy of release and D_HH that of H₂ → 2H, the result is E_d + E_p = D_HH + E_c + E_a and E_d − E_p = (2D_b − D_HH) + E_c − E_a. The program asserts both relations for barriers located numerically on a collinear London surface. It also asserts that the integrated rate equations of a closed system reach the minimum of a free energy that contains no barriers, and that removing atomic hydrogen leads to the driven ratio k_d/(k_p[H₂]). For the example at 700 K, the output shows a driven slope of 1.3 eV but equilibrium slopes of 0.7 or 0.6 eV, depending on how the reverse barriers are assigned. A full-CI/cc-pVTZ calculation gives dissociation energies of 4.43 eV for H₂ and 4.51 eV for D₂. With the H₂ value the sum of reverse barriers would be −0.13 eV, so the rough barriers do not close the cycle at the gas-phase energy. The last part of the output sizes barrier spread, tunnelling, thermal energy and the diffusion ceiling on hydrogen encounters.

## Verification by program

```python
"""
Result under test: for a dangling bond P and its passivated form PH,
    release      PH + 0  -> P  + H    barrier E_d, reverse (capture) E_c
    passivation  P  + H2 -> PH + H    barrier E_p, reverse (abstraction) E_a
are not reverse steps.  With D_b the energy of release and D_HH that of H2 -> 2H,
    E_d + E_p = D_HH + E_c + E_a
    E_d - E_p = (2 D_b - D_HH) + E_c - E_a .
The difference is the slope of a driven steady state (H removed), whereas the
equilibrium ratio [P]/[PH] at fixed [H2] has the slope D_b - D_HH/2.
Energies in eV, concentrations in cm^-3, temperatures in K unless noted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.ndimage import label
from scipy.optimize import minimize, minimize_scalar
from scipy.special import expit
from pyscf import gto, scf, fci

KB = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def energy_slope(function, temperature):
    """Return -d ln(function) / d(1/kT) by a central difference."""
    beta = 1 / (KB * temperature)
    step = 1e-3 * beta
    upper = function(1 / (KB * (beta + step)))
    lower = function(1 / (KB * (beta - step)))
    return -(np.log(upper) - np.log(lower)) / (2 * step)


# ---------- stoichiometry; species order P, PH, H, H2 ----------
release = np.array([1, -1, 1, 0])
passivation = np.array([-1, 1, 1, -1])
hydrogen_atoms = np.array([0, 1, 1, 2])
assert release @ hydrogen_atoms == 0 and passivation @ hydrogen_atoms == 0
assert np.linalg.matrix_rank(np.array([release, passivation])) == 2
assert np.array_equal(release + passivation, [0, 0, 2, -1])
assert np.array_equal(release - passivation, [2, -2, 0, 1])

# ---------- barriers read from a collinear London surface P-H-H ----------
SURF_DB, SURF_DHH = 2.8, 4.2


def london_energy(r_ph, r_hh):
    coulomb, exchange = [], []
    pairs = ((SURF_DB, 1.5, 1.5, r_ph), (SURF_DHH, 1.9, 0.74, r_hh),
             (SURF_DB, 1.5, 1.5, r_ph + r_hh))
    for depth, decay, r_eq, r in pairs:
        x = np.exp(-decay * (r - r_eq))
        singlet = depth * (x * x - 2 * x)
        triplet = depth / 2 * (x * x + 2 * x)
        coulomb.append((singlet + triplet) / 2)
        exchange.append((singlet - triplet) / 2)
    a, b, c = exchange
    return sum(coulomb) - np.sqrt(((a-b)**2 + (b-c)**2 + (c-a)**2) / 2)


r_ph_grid = np.linspace(0.9, 6.9, 201)
r_hh_grid = np.linspace(0.44, 6.44, 201)
surface = london_energy(r_ph_grid[:, None], r_hh_grid[None, :])
start = (200, int(np.argmin(surface[200])))
finish = (int(np.argmin(surface[:, 200])), 200)
low, high = max(surface[start], surface[finish]), 0.0
for _ in range(40):
    middle = (low + high) / 2
    regions, _count = label(surface <= middle, structure=np.ones((3, 3)))
    if regions[start] > 0 and regions[start] == regions[finish]:
        high = middle
    else:
        low = middle
surf_ep = high - surface[start]
surf_ea = high - surface[finish]
stretch = london_energy(np.linspace(1.5, 12, 2101), 14.0)
surf_ed = stretch.max() - stretch[0]
surf_ec = stretch.max() - stretch[-1]
assert surf_ea > 0.05
assert abs(surf_ed + surf_ep - SURF_DHH - surf_ec - surf_ea) < 0.01
assert abs(surf_ed - surf_ep - (2*SURF_DB - SURF_DHH) - surf_ec + surf_ea) < 0.01

# ---------- rate equations against free-energy minimum (scaled units) ----------
HOT_KT, HOT_DB, HOT_DHH = 0.5, 2.75, 4.2


def relax(capture_barrier, abstraction_barrier, fixed_h2, sink):
    kc = np.exp(-capture_barrier / HOT_KT)
    ka = np.exp(-abstraction_barrier / HOT_KT)
    kd = kc * np.exp(-HOT_DB / HOT_KT)
    kp = ka * np.exp(-(HOT_DHH - HOT_DB) / HOT_KT)

    def derivative(_time, state):
        p, h, m = state
        q = 1 - p
        net_release = kd * q - kc * h * p
        net_passivation = kp * m * p - ka * h * q
        return [net_release - net_passivation,
                net_release + net_passivation - sink * h,
                0.0 if fixed_h2 else -net_passivation]

    run = solve_ivp(derivative, (0, 1e5), [1.0, 0.0, 1.0], method="Radau",
                    rtol=1e-8, atol=1e-12)
    assert run.success
    return run.y[:, -1], (kc, ka, kd, kp)


def free_energy(variables):
    p, h = expit(variables[0]), np.exp(variables[1])
    m = (2 - h - (1 - p)) / 2
    if m <= 0:
        return 1e6
    q = 1 - p
    return (-HOT_DB * q - HOT_DHH * m
            + HOT_KT * (p*np.log(p) + q*np.log(q)
                        + h*(np.log(h) - 1) + m*(np.log(m) - 1)))


best = minimize(free_energy, [-1.0, -4.0], method="Nelder-Mead",
                options=dict(xatol=1e-9, fatol=1e-15, maxiter=2000))
p_minimum, h_minimum = expit(best.x[0]), np.exp(best.x[1])
for barriers in ((0.0, 0.4), (0.4, 0.0)):
    final, _rates = relax(*barriers, fixed_h2=False, sink=0.0)
    assert abs(final[0] / p_minimum - 1) < 1e-4
    assert abs(final[1] / h_minimum - 1) < 1e-4
    balanced, (kc, ka, kd, kp) = relax(*barriers, fixed_h2=True, sink=0.0)
    drained, _rates = relax(*barriers, fixed_h2=True, sink=1e5)
    ratio_balanced = balanced[0] / (1 - balanced[0])
    ratio_drained = drained[0] / (1 - drained[0])
    assert abs(ratio_drained / (kd / kp) - 1) < 1e-3
    assert abs(ratio_drained / (ratio_balanced**2 * kc / ka) - 1) < 1e-3

# ---------- gas-phase H2 and D2: full CI and vibrational ground level ----------


def vibrational_ground(potential, reduced_mass):
    """Lowest level (hartree) on a uniform sinc grid, lengths in bohr."""
    r = np.linspace(0.6, 4.0, 140)
    spacing = r[1] - r[0]
    n = np.arange(r.size)
    gap = n[:, None] - n[None, :]
    safe = np.where(gap == 0, 1, gap)
    kinetic = np.where(gap == 0, np.pi**2 / 3, 2.0 * (-1.0)**gap / safe**2)
    kinetic = kinetic / (2 * reduced_mass * spacing**2)
    return np.linalg.eigvalsh(kinetic + np.diag(potential(r)))[0]


def molecule_energy(distance):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                unit="Bohr", basis="cc-pvtz", verbose=0)
    return fci.FCI(scf.RHF(mol).run()).kernel()[0]


proton = const.m_p / const.m_e
deuteron = const.physical_constants["deuteron mass"][0] / const.m_e
depth, decay = 0.17, 1.03
omega = decay * np.sqrt(2 * depth / (proton / 2))
morse_level = omega / 2 - omega**2 / (16 * depth)
morse_numeric = vibrational_ground(
    lambda r: depth * (1 - np.exp(-decay * (r - 1.4)))**2, proton / 2)
assert abs(morse_level - morse_numeric) < 1e-7

atom = gto.M(atom="H 0 0 0", spin=1, basis="cc-pvtz", verbose=0)
two_atoms = 2 * scf.UHF(atom).run().e_tot
assert abs(molecule_energy(12.0) - two_atoms) * HARTREE < 1e-3
distances = np.linspace(0.6, 4.0, 24)
curve = CubicSpline(distances, [molecule_energy(d) for d in distances])
well = minimize_scalar(curve, bounds=(1.0, 2.0), method="bounded")
de_gas = (two_atoms - well.fun) * HARTREE
d0_h2 = (two_atoms - vibrational_ground(curve, proton / 2)) * HARTREE
d0_d2 = (two_atoms - vibrational_ground(curve, deuteron / 2)) * HARTREE
assert d0_h2 < d0_d2 < de_gas

# ---------- worked example: rough values for a (111)Si/SiO2 anneal ----------
T = 700.0
E_P, E_D, D_OXIDE = 1.5, 2.8, 4.2
H2_DISSOLVED = 1e18
PRE_D, PRE_P, PRE_C, PRE_A = 1e13, 1e-7, 1e-9, 1e-9
reverse_sum = E_P + E_D - D_OXIDE
difference = E_D - E_P
gas_closure = E_P + E_D - d0_h2
assert reverse_sum > 0 and gas_closure < 0


def rate_set(temperature, e_c, e_a):
    kt = KB * temperature
    return (PRE_D * np.exp(-E_D / kt), PRE_P * np.exp(-E_P / kt),
            PRE_C * np.exp(-e_c / kt), PRE_A * np.exp(-e_a / kt))


def h_equilibrium(temperature, e_c, e_a, m=H2_DISSOLVED):
    kd, kp, kc, ka = rate_set(temperature, e_c, e_a)
    return np.sqrt(kd * kp / (kc * ka) * m)


def defect_ratio(temperature, e_c, e_a, saturation, m=H2_DISSOLVED):
    """Steady [P]/[PH] with [H] held at saturation times equilibrium."""
    kd, kp, kc, ka = rate_set(temperature, e_c, e_a)
    h = saturation * h_equilibrium(temperature, e_c, e_a, m)
    return (kd + ka * h) / (kp * m + kc * h)


print(f"temperature: {T:.0f} K; kT: {KB*T:.5f} eV")
print(f"passivation barrier E_p: {E_P:.2f} eV")
print(f"release barrier E_d: {E_D:.2f} eV")
print(f"chosen H2 -> 2H energy in oxide: {D_OXIDE:.2f} eV")
print(f"dissolved H2: {H2_DISSOLVED:.1e} cm^-3")
print(f"prefactor release: {PRE_D:.1e} s^-1")
print(f"prefactor passivation: {PRE_P:.1e} cm^3/s")
print(f"prefactors capture, abstraction: {PRE_C:.1e}, {PRE_A:.1e} cm^3/s")
print(f"difference E_d - E_p: {difference:.2f} eV")
print(f"sum E_d + E_p: {E_D+E_P:.2f} eV")
print(f"sum of reverse barriers S: {reverse_sum:.2f} eV")

cases = (("case 1", 0.0, reverse_sum), ("case 2", reverse_sum, 0.0))
for name, e_c, e_a in cases:
    bond = E_D - e_c
    step_b = E_P - e_a
    pair = 2 * bond - D_OXIDE
    slope_eq = energy_slope(lambda t: defect_ratio(t, e_c, e_a, 1.0), T)
    slope_open = energy_slope(lambda t: defect_ratio(t, e_c, e_a, 0.0), T)
    assert abs(slope_eq - (bond - D_OXIDE / 2)) < 1e-6
    assert abs(slope_open - difference) < 1e-6
    assert abs(pair - difference) <= reverse_sum + 1e-12
    orders = []
    for saturation in (1.0, 0.0):
        doubled = defect_ratio(T, e_c, e_a, saturation, 2 * H2_DISSOLVED)
        single = defect_ratio(T, e_c, e_a, saturation)
        orders.append(np.log2(doubled / single))
    assert np.allclose(orders, [-0.5, -1.0], atol=1e-9)
    growth = (defect_ratio(800.0, e_c, e_a, 1.0)
              / defect_ratio(600.0, e_c, e_a, 1.0))
    print(f"{name}: E_c {e_c:.2f} eV, E_a {e_a:.2f} eV")
    print(f"{name}: release energy D_b {bond:.2f} eV")
    print(f"{name}: passivation-step energy {step_b:.2f} eV")
    print(f"{name}: 2PH -> 2P + H2 energy {pair:.2f} eV")
    print(f"{name}: slopes equilibrium {slope_eq:.3f}, drained {slope_open:.3f} eV")
    print(f"{name}: H2 orders equilibrium {orders[0]:.2f}, drained {orders[1]:.2f}")
    print(f"{name}: equilibrium [H] {h_equilibrium(T, e_c, e_a):.2e} cm^-3")
    print(f"{name}: equilibrium [P]/[PH] {defect_ratio(T, e_c, e_a, 1.0):.2e}")
    print(f"{name}: equilibrium ratio growth 600 to 800 K: {growth:.1f}")

kd, kp, kc, ka = rate_set(T, 0.0, reverse_sum)
wrong_growth = np.exp(difference / KB * (1 / 600 - 1 / 800))
print(f"growth 600 to 800 K if slope were E_d - E_p: {wrong_growth:.0f}")
print(f"release rate k_d: {kd:.2e} s^-1")
print(f"passivation rate k_p[H2]: {kp*H2_DISSOLVED:.2e} s^-1")
print(f"drained [P]/[PH]: {defect_ratio(T, 0.0, reverse_sum, 0.0):.2e}")
wrong_release = PRE_D * np.exp(-difference / (KB * T))
print(f"release-rate error factor with E_d - E_p: {wrong_release/kd:.2e}")
threshold = min(kd / ka, kp * H2_DISSOLVED / kc)
print(f"case 1: drained limit needs [H] well below {threshold:.2e} cm^-3")

# ---------- size of neglected effects ----------
SPREAD_P, SPREAD_D = 0.05, 0.10
nodes, weights = np.polynomial.hermite_e.hermegauss(60)


def spread_shift(mean, sigma):
    def mean_rate(t):
        return weights @ np.exp(-(mean + sigma * nodes) / (KB * t))
    return energy_slope(mean_rate, T) - mean


shift_p, shift_d = spread_shift(E_P, SPREAD_P), spread_shift(E_D, SPREAD_D)
assert abs(shift_p + SPREAD_P**2 / (KB * T)) < 1e-5
assert abs(shift_d + SPREAD_D**2 / (KB * T)) < 1e-5
BARRIER_WAVENUMBER = 1000.0
quantum = const.h * const.c * 100 * BARRIER_WAVENUMBER / const.e


def wigner(t):
    return 1 + (quantum / (KB * t))**2 / 24


DIFFUSIVITY, RADIUS_NM = 1e-6, 0.3
ceiling = 4 * np.pi * DIFFUSIVITY * RADIUS_NM * 1e-7
capped_threshold = min(kd / min(ka, ceiling),
                       kp * H2_DISSOLVED / min(kc, ceiling))
print(f"barrier spreads passivation, release: {SPREAD_P:.2f}, {SPREAD_D:.2f} eV")
print(f"initial-rate slope shifts: {shift_p:.3f}, {shift_d:.3f} eV")
print(f"tunnelling at {BARRIER_WAVENUMBER:.0f}i cm^-1: factor {wigner(T):.3f}")
print(f"tunnelling slope shift: {energy_slope(wigner, T):.3f} eV")
print(f"thermal part of gas H2 -> 2H, kT/2: {KB*T/2:.3f} eV")
print(f"assumed H diffusivity {DIFFUSIVITY:.1e} cm^2/s, radius {RADIUS_NM} nm")
print(f"encounter ceiling: {ceiling:.2e} cm^3/s; k_c/ceiling: {kc/ceiling:.0f}")
print(f"drained-limit [H] if only reverse rates are capped: {capped_threshold:.2e} cm^-3")
print(f"full CI/cc-pVTZ H2 well depth: {de_gas:.3f} eV")
print(f"full CI/cc-pVTZ D0: H2 {d0_h2:.3f} eV, D2 {d0_d2:.3f} eV")
print(f"D0(D2) - D0(H2): {d0_d2-d0_h2:.3f} eV")
print(f"S if gas D0(H2) is used: {gas_closure:.3f} eV")
print(f"London surface: E_p {surf_ep:.3f}, E_a {surf_ea:.3f} eV")
print(f"London surface: E_d {surf_ed:.3f}, E_c {surf_ec:.3f} eV")
print(f"London surface: E_d - E_p {surf_ed-surf_ep:.3f} eV")
print("all tests passed")
```

It prints:

```
temperature: 700 K; kT: 0.06032 eV
passivation barrier E_p: 1.50 eV
release barrier E_d: 2.80 eV
chosen H2 -> 2H energy in oxide: 4.20 eV
dissolved H2: 1.0e+18 cm^-3
prefactor release: 1.0e+13 s^-1
prefactor passivation: 1.0e-07 cm^3/s
prefactors capture, abstraction: 1.0e-09, 1.0e-09 cm^3/s
difference E_d - E_p: 1.30 eV
sum E_d + E_p: 4.30 eV
sum of reverse barriers S: 0.10 eV
case 1: E_c 0.00 eV, E_a 0.10 eV
case 1: release energy D_b 2.80 eV
case 1: passivation-step energy 1.40 eV
case 1: 2PH -> 2P + H2 energy 1.40 eV
case 1: slopes equilibrium 0.700, drained 1.300 eV
case 1: H2 orders equilibrium -0.50, drained -1.00
case 1: equilibrium [H] 7.60e+05 cm^-3
case 1: equilibrium [P]/[PH] 9.12e-05
case 1: equilibrium ratio growth 600 to 800 K: 29.5
case 2: E_c 0.10 eV, E_a 0.00 eV
case 2: release energy D_b 2.70 eV
case 2: passivation-step energy 1.50 eV
case 2: 2PH -> 2P + H2 energy 1.20 eV
case 2: slopes equilibrium 0.600, drained 1.300 eV
case 2: H2 orders equilibrium -0.50, drained -1.00
case 2: equilibrium [H] 7.60e+05 cm^-3
case 2: equilibrium [P]/[PH] 4.79e-04
case 2: equilibrium ratio growth 600 to 800 K: 18.2
growth 600 to 800 K if slope were E_d - E_p: 537
release rate k_d: 6.93e-08 s^-1
passivation rate k_p[H2]: 1.59e+00 s^-1
drained [P]/[PH]: 4.37e-08
release-rate error factor with E_d - E_p: 6.30e+10
case 1: drained limit needs [H] well below 3.64e+02 cm^-3
barrier spreads passivation, release: 0.05, 0.10 eV
initial-rate slope shifts: -0.041, -0.166 eV
tunnelling at 1000i cm^-1: factor 1.176
tunnelling slope shift: -0.018 eV
thermal part of gas H2 -> 2H, kT/2: 0.030 eV
assumed H diffusivity 1.0e-06 cm^2/s, radius 0.3 nm
encounter ceiling: 3.77e-13 cm^3/s; k_c/ceiling: 2653
drained-limit [H] if only reverse rates are capped: 1.84e+05 cm^-3
full CI/cc-pVTZ H2 well depth: 4.700 eV
full CI/cc-pVTZ D0: H2 4.429 eV, D2 4.508 eV
D0(D2) - D0(H2): 0.079 eV
S if gas D0(H2) is used: -0.129 eV
London surface: E_p 1.797, E_a 0.397 eV
London surface: E_d 2.800, E_c 0.000 eV
London surface: E_d - E_p 1.003 eV
all tests passed
```
